# Why n-type epilayers with equal electron density can differ in electron mobility: a program that tests the result

```python
"""Compensation and electron mobility in n-type epilayers.

Result under test: at equal electron density n = N_D - N_A (ionised centres),
independently placed charges scatter in proportion to N_D + N_A, so the more
compensated layer has the lower mobility.
N_D, N_A: donor and acceptor densities; a: effective Bohr radius;
s: inverse screening length; k: electron wave number; x = energy/(k_B T);
sigma_tr = 2 pi G/(a^2 k^4), G = ln(1+b) - b/(1+b), b = 4 k^2/s^2.
Internal units are SI. Model parameters are round, roughly GaAs-like.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, spherical_jn, spherical_yn

e, hbar, kB = const.e, const.hbar, const.k
CM3 = 1e6
T = 300.0
mass_ratio, eps_ratio = 0.067, 12.9
mass = mass_ratio * const.m_e
eps = eps_ratio * const.epsilon_0
donor_depth, gap, acceptor_height = 0.006, 1.4, 0.5   # eV
hole_mass_ratio = 0.5
lattice_mobility = 0.8                                # m^2/(V s)
n = 5e15 * CM3
N_A = 2e16 * CM3
surface_barrier = 0.7                                 # V
pair_distance = 2e-9                                  # m
kT = kB * T
bohr = 4 * np.pi * eps * hbar**2 / (mass * e**2)
s2 = e**2 * n / (eps * kT)
screening_length = 1 / np.sqrt(s2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- Charge neutrality with full carrier statistics ----------
def band_density(temperature, m):
    return 2 * (m * kB * temperature / (2 * np.pi * hbar**2))**1.5


t_fermi = np.linspace(0, 7, 1401)


def fermi_half(eta):
    """Electron density divided by the effective band density."""
    f = t_fermi**2 / (1 + np.exp(t_fermi**2 - eta))
    return 4 / np.sqrt(np.pi) * np.sum(f) * (t_fermi[1] - t_fermi[0])


def solve_neutrality(donors, acceptors, temperature):
    """Return electron density, hole density and empty-acceptor fraction."""
    thermal = kB * temperature / e
    nc = band_density(temperature, mass)
    nv = band_density(temperature, hole_mass_ratio * const.m_e)

    def parts(eta):
        electrons = nc * fermi_half(eta)
        holes = nv * np.exp(-eta - gap / thermal)
        neutral = donors / (1 + 0.5 * np.exp(-donor_depth / thermal - eta))
        y = 4 * np.exp((acceptor_height - gap) / thermal - eta)
        return electrons, holes, donors - neutral, y / (1 + y)

    def charge(eta):
        electrons, holes, ionised, empty = parts(eta)
        return (electrons + acceptors * (1 - empty) - ionised - holes) / donors

    eta = brentq(charge, -25, 5, xtol=1e-13)
    electrons, holes, _, empty = parts(eta)
    return electrons, holes, empty


Nc = band_density(T, mass)
n1 = Nc / 2 * np.exp(-donor_depth * e / kT)
donors_A = n * (1 + n / n1)
donors_B = (n + N_A) * (1 + n / n1)
n_A, _, _ = solve_neutrality(donors_A, 0.0, T)
n_B, holes_B, empty_B = solve_neutrality(donors_B, N_A, T)
assert abs(n_A / n - 1) < 5e-3 and abs(n_B / n - 1) < 5e-3
assert holes_B < 1e-6 * n and empty_B < 1e-6
dilute, _, _ = solve_neutrality(5e13 * CM3, 4e13 * CM3, T)
assert abs(dilute / (1e13 * CM3) - 1) < 2e-3
n_naive, _, _ = solve_neutrality(n + N_A, N_A, T)
cold_A, _, _ = solve_neutrality(donors_A, 0.0, 77.0)
cold_B, _, _ = solve_neutrality(donors_B, N_A, 77.0)

# Screening from the response of the electron density to the Fermi level.
eta_n = brentq(lambda y: fermi_half(y) - n / Nc, -25, 5)
response = (fermi_half(eta_n + 1e-4) - fermi_half(eta_n - 1e-4)) / 2e-4
degeneracy_ratio = response / fermi_half(eta_n)
assert abs(degeneracy_ratio - 1) < 0.01

# ---------- Random charges: sum of squares against square of sum ----------
rng = np.random.default_rng(7)
waves = 2 * np.pi * np.array([[1, 0, 0], [1, 2, 0], [2, 1, 3]])


def structure(donor_count, acceptor_count, charge, distance=None):
    samples = 20000
    plus = rng.random((samples, donor_count, 3))
    if distance is None:
        minus = rng.random((samples, acceptor_count, 3))
    else:
        direction = rng.normal(size=(samples, acceptor_count, 3))
        direction /= np.linalg.norm(direction, axis=2, keepdims=True)
        minus = plus[:, :acceptor_count] + distance * direction
    result = []
    for q in waves:
        amplitude = np.exp(1j * (plus @ q)).sum(axis=1)
        amplitude -= charge * np.exp(1j * (minus @ q)).sum(axis=1)
        result.append(np.mean(np.abs(amplitude)**2))
    return np.array(result)


# Sampling error is about 0.7 percent for each wave vector.
random_single = structure(25, 20, 1)
assert np.all(np.abs(random_single / 45 - 1) < 0.04)
random_triple = structure(65, 20, 3)
assert np.all(np.abs(random_triple / (65 + 9 * 20) - 1) < 0.04)
random_pairs = structure(25, 20, 1, 0.1)
qd = np.linalg.norm(waves, axis=1) * 0.1
assert np.all(np.abs(random_pairs / (45 - 40 * np.sin(qd) / qd) - 1) < 0.04)


# ---------- One screened charge: Born formula and partial waves ----------
def born_factor(k, inverse_length_squared):
    b = 4 * k**2 / inverse_length_squared
    return np.log1p(b) - b / (1 + b)


def partial_wave_cross_sections(charges, k, length):
    """Transport cross-sections in effective atomic units.

    Positive charge attracts the electron. A logarithmic radial grid and
    Numerov ratios avoid overflow for large angular momentum.
    """
    ell = np.arange(131)
    z = np.array(charges)[:, None]
    logs = np.arange(np.log(1e-4), np.log(10 * length), 5e-4)
    r = np.exp(logs)
    step = logs[1] - logs[0]

    def weight(radius):
        g = (ell + 0.5)**2 - radius**2 * k**2
        g = g - 2 * z * radius * np.exp(-radius / length)
        return 1 - step**2 * g / 12

    ratio = np.exp((ell + 0.5) * step) * np.ones_like(z)
    for radius in r[1:-1]:
        ratio = 12 / weight(radius) - 10 - 1 / ratio
    ratio = ratio * weight(r[-2]) / weight(r[-1])
    j1, j2 = [np.sqrt(q) * spherical_jn(ell, k * q) for q in r[-2:]]
    y1, y2 = [np.sqrt(q) * spherical_yn(ell, k * q) for q in r[-2:]]
    phase = np.arctan2(j2 - ratio * j1, y2 - ratio * y1)
    terms = (ell[:-1] + 1) * np.sin(phase[:, :-1] - phase[:, 1:])**2
    return 4 * np.pi / k**2 * terms.sum(axis=1)


k3 = np.sqrt(2 * mass * 3 * kT) / hbar
G3 = born_factor(k3, s2)
born_unit = 2 * np.pi * G3 / (k3 * bohr)**4
charges = np.array([0.05, -0.05, 1.0, -1.0, -3.0])
exact = partial_wave_cross_sections(charges, k3 * bohr,
                                    screening_length / bohr)
strength = exact / (charges**2 * born_unit)
# The mean over both signs removes the first correction to Born scattering.
assert abs(np.mean(strength[:2]) - 1) < 0.01
assert np.all(np.abs(strength[2:4] - 1) < 0.15)

# ---------- Mobility from energy-dependent relaxation ----------
t = np.linspace(0, 7, 1401)[1:]
x_grid = t**2
average_weight = 2 * t**4 * np.exp(-t**2) * (t[1] - t[0]) / gamma(2.5)
tau_lattice = lattice_mobility * mass / e


def impurity_rate(x, density, screening_density=n):
    k = np.sqrt(2 * mass * kT * x) / hbar
    inverse2 = e**2 * screening_density / (eps * kT)
    cross = 2 * np.pi * born_factor(k, inverse2) / (bohr**2 * k**4)
    return density * hbar * k / mass * cross


def lattice_rate(x, power=0.0):
    """Relaxation time varies as x**power at fixed lattice mobility."""
    return gamma(2.5 + power) / (gamma(2.5) * tau_lattice * x**power)


def mobility(rate):
    return e / mass * np.sum(average_weight / rate)


def total_mobility(density, screening_density=n, power=0.0):
    return mobility(lattice_rate(x_grid, power)
                    + impurity_rate(x_grid, density, screening_density))


def hall_factor(density):
    tau = 1 / (lattice_rate(x_grid) + impurity_rate(x_grid, density))
    return np.sum(average_weight * tau**2) / np.sum(average_weight * tau)**2


N_I_A, N_I_B = n, n + 2 * N_A
mu_A, mu_B = total_mobility(N_I_A), total_mobility(N_I_B)
mu_I_A = mobility(impurity_rate(x_grid, N_I_A))
mu_I_B = mobility(impurity_rate(x_grid, N_I_B))
sum_rule_B = 1 / (1 / lattice_mobility + 1 / mu_I_B)
assert mu_B < mu_A < lattice_mobility
assert mu_B <= sum_rule_B

# Drift velocity from the field-shifted distribution in three dimensions.
h = 0.125
v = np.arange(-5 + h / 2, 5, h)
vx, vy, vz = np.meshgrid(v, v, v, indexing="ij")
speed2 = vx**2 + vy**2 + vz**2
tau_3d = 1 / (lattice_rate(speed2) + impurity_rate(speed2, N_I_B))
d = 1e-3
transverse = np.exp(-vx**2 - vy**2) / np.pi**1.5
slope = transverse * (np.exp(-(vz + d)**2) - np.exp(-(vz - d)**2)) / (2 * d)
mu_3d = e / mass * np.sum(-vz * tau_3d * slope) * h**3
assert abs(mu_3d / mu_B - 1) < 2e-3

# ---------- Effects outside the simple model ----------
nodes, node_weights = np.polynomial.legendre.leggauss(400)
u, wu = (nodes + 1) / 2, node_weights / 2


def paired_rate(x, paired_acceptors):
    k = np.sqrt(2 * mass * kT * x) / hbar
    q = 2 * k[:, None] * u
    interference = np.sinc(q * pair_distance / np.pi)
    effective = N_I_B - 2 * paired_acceptors * interference
    integral = np.sum(wu * 2 * k[:, None] * q**3 / (q**2 + s2)**2
                      * effective, axis=1)
    return hbar * k / mass * 4 * np.pi / (bohr**2 * k**4) * integral


assert np.allclose(paired_rate(x_grid, 0.0),
                   impurity_rate(x_grid, N_I_B), rtol=1e-5)
mu_pairs = mobility(lattice_rate(x_grid) + paired_rate(x_grid, N_A))

neutral_B = donors_B - (n + N_A)
upper = 2 * k3 * bohr
neutral_integral = quad(
    lambda q: (1 - (1 + q**2 / 4)**-2)**2 / q, 1e-8, upper)[0]
neutral_strength = neutral_integral / (G3 / 2)
assert neutral_strength < 1
mu_neutral = total_mobility(N_I_B + neutral_strength * neutral_B)
extra_screening = (n + N_A) * neutral_B / donors_B
mu_screen = total_mobility(N_I_B, n + extra_screening)
mu_exact_A = total_mobility(n * strength[2])
mu_exact_B = total_mobility((n + N_A) * strength[2] + N_A * strength[3])
N_I_triple = (n + N_A) + 9 * (N_A / 3)
mu_triple = total_mobility(N_I_triple)

coulomb = e**2 / (4 * np.pi * eps)
volume_integral = quad(lambda y: 4 * np.pi * np.exp(-2 * y), 0, 40)[0]
assert abs(volume_integral / (2 * np.pi) - 1) < 1e-8
rms_potential = coulomb * np.sqrt(N_I_B * volume_integral * screening_length)
depletion = np.sqrt(2 * eps * surface_barrier / (e * n))
mass_rise = 2 * (1 - mass_ratio)**2 / gap * 3 * kT / e

# ---------- Printed results ----------
show("Temperature", T, "K")
show("Effective mass / electron mass", mass_ratio)
show("Relative permittivity", eps_ratio)
show("Donor depth", donor_depth * 1e3, "meV")
show("Band gap", gap, "eV")
show("Acceptor level above valence band", acceptor_height, "eV")
show("Lattice mobility", lattice_mobility * 1e4, "cm2/Vs")
show("Electron density, both layers", n / CM3, "cm-3")
show("Acceptors in B (A has none)", N_A / CM3, "cm-3")
show("Thermal energy", kT / e * 1e3, "meV")
show("Effective Bohr radius", bohr * 1e9, "nm")
show("Screening length", screening_length * 1e9, "nm")
show("Band density Nc", Nc / CM3, "cm-3")
show("Donor ionisation density n1", n1 / CM3, "cm-3")
show("All donors needed in A", donors_A / CM3, "cm-3")
show("All donors needed in B", donors_B / CM3, "cm-3")
show("Neutral fraction of donors", 100 * neutral_B / donors_B, "%", 3)
show("B density if all donors were 2.5e16", n_naive / CM3, "cm-3")
show("Empty acceptor fraction in B", empty_B, "", 2)
print("Random test, 25 donors + 20 acceptors, mean squared sum:",
      f"{random_single.mean():.1f}")
show("Wave number at 3 kT", k3 * 1e-9, "nm-1")
show("Born factor G at 3 kT", G3)
print("N_A (cm-3) | N_I (cm-3) | mu_I (cm2/Vs) | mu (cm2/Vs)")
for acceptors in np.array([0, 0.25, 0.5, 1.0]) * N_A:
    centres = n + 2 * acceptors
    mu_i = mobility(impurity_rate(x_grid, centres))
    mu = total_mobility(centres)
    print(f"{acceptors/CM3:.2e} | {centres/CM3:.2e} | "
          f"{mu_i*1e4:.4g} | {mu*1e4:.0f}")
show("Ratio of N_I, B/A", N_I_B / N_I_A)
show("Mobility ratio B/A", mu_B / mu_A)
show("B by adding inverse mobilities", sum_rule_B * 1e4, "cm2/Vs")
show("B from 3D velocity integral", mu_3d * 1e4, "cm2/Vs")
for power in (-0.5, 0.5):
    ratio = total_mobility(N_I_B, power=power) / total_mobility(
        N_I_A, power=power)
    show(f"Ratio B/A, lattice time ~ E^{power:+.1f}", ratio)
show("Hall factor A", hall_factor(N_I_A))
show("Hall factor B", hall_factor(N_I_B))
show("Donor strength, exact/Born, 3 kT", strength[2])
show("Acceptor strength, exact/Born, 3 kT", strength[3])
show("Triple acceptor, exact/Born, 3 kT", strength[4])
show("A with these single strengths", mu_exact_A * 1e4, "cm2/Vs")
show("B with these single strengths", mu_exact_B * 1e4, "cm2/Vs")
show("Neutral/charged donor strength, 3 kT", neutral_strength, "", 3)
show("B with neutral donors", mu_neutral * 1e4, "cm2/Vs")
show("B with donor-occupancy screening", mu_screen * 1e4, "cm2/Vs")
show("Pair distance", pair_distance * 1e9, "nm")
show("B with every acceptor paired", mu_pairs * 1e4, "cm2/Vs")
show("N_I with triple acceptors, same n", N_I_triple / CM3, "cm-3")
show("Mobility, triple acceptors (Born)", mu_triple * 1e4, "cm2/Vs")
show("RMS potential energy in B", rms_potential / e * 1e3, "meV", 3)
show("Degenerate/classical screening s^2", degeneracy_ratio)
show("Non-parabolic mass rise at 3 kT", 100 * mass_rise, "%", 2)
show("Surface barrier assumed", surface_barrier, "V")
show("Surface depletion width if fixed charge is e*n", depletion * 1e9, "nm", 3)
show("Electron density at 77 K, A", cold_A / CM3, "cm-3", 3)
show("Electron density at 77 K, B", cold_B / CM3, "cm-3", 3)
print("every check passed")
```

Running it gives:

```
Temperature: 300 K
Effective mass / electron mass: 0.067
Relative permittivity: 12.9
Donor depth: 6 meV
Band gap: 1.4 eV
Acceptor level above valence band: 0.5 eV
Lattice mobility: 8000 cm2/Vs
Electron density, both layers: 5e+15 cm-3
Acceptors in B (A has none): 2e+16 cm-3
Thermal energy: 25.85 meV
Effective Bohr radius: 10.19 nm
Screening length: 60.71 nm
Band density Nc: 4.352e+17 cm-3
Donor ionisation density n1: 1.725e+17 cm-3
All donors needed in A: 5.145e+15 cm-3
All donors needed in B: 2.572e+16 cm-3
Neutral fraction of donors: 2.82 %
B density if all donors were 2.5e16: 4.379e+15 cm-3
Empty acceptor fraction in B: 2.6e-13
Random test, 25 donors + 20 acceptors, mean squared sum: 44.9
Wave number at 3 kT: 0.3693 nm-1
Born factor G at 3 kT: 6.607
N_A (cm-3) | N_I (cm-3) | mu_I (cm2/Vs) | mu (cm2/Vs)
0.00e+00 | 5.00e+15 | 3.268e+05 | 7593
5.00e+15 | 1.50e+16 | 1.089e+05 | 6993
1.00e+16 | 2.50e+16 | 6.536e+04 | 6533
2.00e+16 | 4.50e+16 | 3.631e+04 | 5833
Ratio of N_I, B/A: 9
Mobility ratio B/A: 0.7682
B by adding inverse mobilities: 6556 cm2/Vs
B from 3D velocity integral: 5833 cm2/Vs
Ratio B/A, lattice time ~ E^-0.5: 0.71
Ratio B/A, lattice time ~ E^+0.5: 0.8128
Hall factor A: 1.004
Hall factor B: 1.056
Donor strength, exact/Born, 3 kT: 0.9963
Acceptor strength, exact/Born, 3 kT: 0.9571
Triple acceptor, exact/Born, 3 kT: 0.8092
A with these single strengths: 7594 cm2/Vs
B with these single strengths: 5862 cm2/Vs
Neutral/charged donor strength, 3 kT: 0.427
B with neutral donors: 5824 cm2/Vs
B with donor-occupancy screening: 5863 cm2/Vs
Pair distance: 2 nm
B with every acceptor paired: 7516 cm2/Vs
N_I with triple acceptors, same n: 8.5e+16 cm-3
Mobility, triple acceptors (Born): 4890 cm2/Vs
RMS potential energy in B: 14.6 meV
Degenerate/classical screening s^2: 0.996
Non-parabolic mass rise at 3 kT: 9.6 %
Surface barrier assumed: 0.7 V
Surface depletion width if fixed charge is e*n: 447 nm
Electron density at 77 K, A: 3.83e+15 cm-3
Electron density at 77 K, B: 1.95e+15 cm-3
every check passed
```
